# Spin polarization and the ballistic injection velocity of a two-dimensional subband

## The problem

In a ballistic transistor the current is set at the top of the potential barrier between source and channel. Let a single subband be occupied there, with energy

$$E(\mathbf k)=\frac{\hbar^2k^2}{2m},\qquad k^2=k_x^2+k_y^2 ,$$

measured from the subband edge at the barrier top. Transport is along $x$, towards the drain. The temperature is zero and the device is saturated: electrons from the source fill the states with $k_x>0$ up to a Fermi energy $E_F$, with occupation one, while the states with $k_x<0$, which the drain would fill, are empty. This requires a drain bias $V_D$ with $eV_D>E_F$.

Let $n$ be the sheet density at the barrier top and $J$ the magnitude of the current per unit width. The injection velocity is

$$v_{\rm inj}=\frac{J}{en}.$$

Each orbital state has degeneracy $g=g_sg_v$, where $g_s=2$ counts spins and $g_v$ counts equivalent valleys. Now the source is replaced by an ideal one that supplies electrons of one spin only. The gate is readjusted so that $n$ is the same as before, and $m$ and $g_v$ do not change. By what factor does $v_{\rm inj}$ change?

## A tempting solution

The occupied region of $k$-space is a half disc of radius $k_F$. There are $g\,d^2k/(2\pi)^2$ states per unit area of the device, and the half disc has area $\pi k_F^2/2$, so

$$n=\frac{g}{4\pi^2}\,\frac{\pi k_F^2}{2}=\frac{g\,k_F^2}{8\pi}. \tag{1}$$

The velocity along $x$ is $v_x=\hbar^{-1}\partial E/\partial k_x=\hbar k\cos\theta/m$, where $\theta$ is the angle from the $x$ axis. Hence

$$J=\frac{eg}{4\pi^2}\,\frac{\hbar}{m}\int_0^{k_F}k^2\,dk\int_{-\pi/2}^{\pi/2}\cos\theta\,d\theta .$$

One factor $k$ in the radial integral comes from the velocity and the other from $d^2k=k\,dk\,d\theta$. The integrals are $k_F^3/3$ and $2$, which gives

$$J=\frac{eg\hbar k_F^3}{6\pi^2m}. \tag{2}$$

Dividing (2) by $e$ times (1),

$$v_{\rm inj}=\frac{g\hbar k_F^3}{6\pi^2m}\,\frac{8\pi}{g\,k_F^2}=\frac{4}{3\pi}\,\frac{\hbar k_F}{m}. \tag{3}$$

The degeneracy has cancelled. Removing one spin species halves the current and halves the number of carriers, so the velocity per carrier stays the same. The factor is one.

## Where it fails

Equations (1) to (3) are correct. The fault is in the last inference, which reads the absence of $g$ from (3) as independence of $g$. That holds if $k_F$ is kept fixed. But the argument itself says that the number of carriers is halved, and the problem forbids this: it is $n$ that is held fixed.

The two comparisons describe different experiments. If the barrier height and the source Fermi level stay where they are, $k_F$ is fixed, the density falls to $n/2$, and the velocity is unchanged. If the gate restores the density, the electrons that have lost their places in the removed spin species must go into higher orbitals of the remaining one. Those orbitals are faster.

## The solution at fixed density

Solve (1) for the radius of the half disc:

$$k_F=\sqrt{\frac{8\pi n}{g}}. \tag{4}$$

Insert this in (3):

$$v_{\rm inj}=\frac{4\hbar}{3\pi m}\sqrt{\frac{8\pi n}{g}}. \tag{5}$$

At fixed $n$ and $m$ the velocity varies as $g^{-1/2}$. Polarization takes $g$ from $2g_v$ to $g_v$, so

$$\frac{v_{\rm inj}^{\rm pol}}{v_{\rm inj}^{\rm unpol}}=\sqrt{\frac{2g_v}{g_v}}=\sqrt2 . \tag{6}$$

The current at fixed density rises by the same factor, since $J=env_{\rm inj}$. The Fermi energy is

$$E_F=\frac{\hbar^2k_F^2}{2m}=\frac{4\pi\hbar^2n}{gm}, \tag{7}$$

and it doubles. With the source Fermi level held, the gate must therefore lower the barrier top by an amount equal to the original $E_F$. The drain bias needed for saturation doubles as well.

Another $\sqrt2$ occurs in this problem and should be kept apart from (6). In equilibrium the same density fills a whole disc, with $n=gk_{\rm eq}^2/(4\pi)$, so the saturated radius (4) is $\sqrt2\,k_{\rm eq}$. That factor comes from emptying half the directions. It is present before and after polarization and cancels in (6).

The velocity (5) also depends on occupation one. If the source filled its states only with a uniform probability $f_0<1$, the density would be $gf_0k_F^2/(8\pi)$, and $gf_0$ would replace $g$ in (5). The ratio (6) would be unchanged if $f_0$ were the same before and after polarization. A spin filter that blocked one spin and also reduced $f_0$ for the other would give a different ratio.

## What the band shape contributes

The factor does not need a circular Fermi line. Let the band be a tilted ellipse,

$$E=\frac{\hbar^2}{2}\,\mathbf k\cdot W\mathbf k ,\qquad \mathbf v=\hbar W\mathbf k,$$

where $W$ is the inverse mass tensor, symmetric and positive, and the same in all occupied valleys. Define $\mathbf q=W^{1/2}\mathbf k$. Then $E=\hbar^2q^2/2$, the area element is $d^2k=d^2q/\sqrt{\det W}$, and

$$v_x=\hbar\,\mathbf a\cdot\mathbf q,\qquad \mathbf a=W^{1/2}\hat{\mathbf x},\qquad |\mathbf a|^2=\hat{\mathbf x}\cdot W\hat{\mathbf x}=W_{xx}.$$

The states moving towards the drain, $v_x>0$, form a half disc in $\mathbf q$ whose axis is $\mathbf a$. The averages are those already done, so

$$v_{\rm inj}=\frac{4}{3\pi}\,\hbar q_F\sqrt{W_{xx}},\qquad q_F=\sqrt{\frac{8\pi n\sqrt{\det W}}{g}} .$$

Again $v_{\rm inj}\propto g^{-1/2}$. For a tilted band the filled states must be selected by the sign of $v_x$, not of $k_x$.

What does matter is that velocity is linear in wavenumber. Take an isotropic band $E\propto k^s$ with $s\ge1$. The speed is proportional to $k^{s-1}$, and its mean over a half disc is proportional to $k_F^{s-1}$. Since (4) is pure counting and holds for any isotropic band, the gain is

$$\left(\sqrt2\right)^{s-1}=2^{(s-1)/2}.$$

For $s=2$ this is $\sqrt2$. For a linear band, $s=1$, all carriers have the same speed and polarization gains nothing.

The factor $\sqrt2$ for circular and elliptical parabolic bands was tested by filling a square lattice of $k$-points in order of energy. With 400,000 electrons and $g_v=2$, the unpolarized case occupies 100,000 orbitals with $v_x>0$ and the polarized case 200,000. The ratio of the mean velocities is 1.41415 for the circular band and 1.41401 for a tilted one with $W_{xx}=1$, $W_{xy}=0.3$, $W_{yy}=0.5$ in arbitrary units; $\sqrt2$ is 1.41421.

## Partial polarization

Let the two spins have densities $n_\pm=n(1\pm p)/2$, each filling its own half disc. By (4), applied to one spin at a time, the radii are $k_\pm=k_0\sqrt{1\pm p}$, where $k_0$ is the unpolarized radius. The mean velocities are $v_\pm=v_0\sqrt{1\pm p}$, with $v_0$ the unpolarized injection velocity. Weighting each by its share of the carriers,

$$\frac{v_{\rm inj}(p)}{v_0}=\frac{(1+p)^{3/2}+(1-p)^{3/2}}{2}. \tag{8}$$

At $p=1$ this is $2^{3/2}/2=\sqrt2$. For small $p$, $(1\pm p)^{3/2}=1\pm\frac32p+\frac38p^2+\dots$; the linear terms cancel and the gain is $1+\frac38p^2$. A modest polarization of this kind thus gives little: at $p=0.4$ equation (8) gives 1.061, and filling the lattice with unequal spin populations gives the same.

Equation (8) assumes that each spin fills its own half disc completely. A source could produce the same $p$ in another way, by filling both spins up to one Fermi energy but the minority states only with probability $(1-p)/(1+p)$. The two occupations then add up to $2/(1+p)$ instead of 2, the common radius grows by $\sqrt{1+p}$, and so does the velocity. At $p=0.4$ that gain is 1.18. The polarization alone therefore does not fix the gain; the occupation of the filled states must be known as well.

Suppose a magnetic field produces the polarization, and neglect its effect on the orbital motion. Both spins then fill to a common Fermi level, and the Zeeman splitting equals the difference of the two Fermi energies, each measured from its own spin's edge. These are $E_0(1\pm p)$, where $E_0$ is the unpolarized Fermi energy. With a $g$-factor of 2 the splitting is $2\mu_BB$, so

$$2\mu_BB=2pE_0 .$$

Complete polarization, $p=1$, requires $2\mu_BB=2E_0$, which is the polarized Fermi energy.

## Finite temperature

Let $f(E)=1/(1+e^{(E-\mu)/k_BT})$ be the occupation of the states with $k_x>0$, where $\mu$ is the source chemical potential. The states with $k_x<0$ are again taken as empty, which now requires $eV_D$ to exceed $E_F$ by several $k_BT$. In two dimensions $k\,dk=(m/\hbar^2)\,dE$, so equal energy intervals hold equal numbers of states. The mean of $\cos\theta$ over the half circle is $2/\pi$. Therefore

$$v_{\rm inj}=\frac2\pi\sqrt{\frac2m}\;\frac{\int_0^\infty\sqrt E\,f\,dE}{\int_0^\infty f\,dE}. \tag{9}$$

The density fixes $\mu$. Let $E_F$ continue to denote the zero-temperature value (7). Then $n=\frac{gm}{4\pi\hbar^2}\int_0^\infty f\,dE$ becomes

$$E_F=k_BT\ln\!\left(1+e^{\mu/k_BT}\right). \tag{10}$$

**Low temperature.** For $k_BT\ll E_F$, (10) gives $\mu=E_F$ up to exponentially small terms. The Sommerfeld expansion of the numerator of (9) adds $\frac{\pi^2}{6}(k_BT)^2\frac{d\sqrt E}{dE}$ at $E_F$ to $\frac23E_F^{3/2}$, so the velocity is multiplied by

$$1+\frac{\pi^2}{8}\left(\frac{k_BT}{E_F}\right)^2 .$$

For the polarized gas $E_F$ is doubled and the correction is a quarter as large. To leading order the gain is

$$\sqrt2\left[1-\frac{3\pi^2}{32}\left(\frac{k_BT}{E_0}\right)^2\right].$$

**High temperature.** For $k_BT\gg E_F$ the occupation is $f\simeq e^{(\mu-E)/k_BT}$. The factor $e^{\mu/k_BT}$ cancels in (9), and the remaining integrals are $\frac{\sqrt\pi}{2}(k_BT)^{3/2}$ and $k_BT$, so

$$v_{\rm inj}\to\sqrt{\frac{2k_BT}{\pi m}} .$$

Neither $n$ nor $g$ appears, and the gain tends to one. In a dilute gas the exclusion principle hardly restricts the carriers, so removing a spin species does not push them upwards.

The approach to this limit follows from the next term. Put $z=e^{\mu/k_BT}$ and $x=E_F/k_BT$. From (10), $z=e^x-1\simeq x+x^2/2$. Expanding $f$ to second order in $z$ multiplies the classical numerator by $1-z/2^{3/2}$. Hence

$$\frac{v_{\rm inj}}{\sqrt{2k_BT/\pi m}}\simeq\frac{z-z^2/2^{3/2}}{x}\simeq1+\left(\frac12-\frac1{2\sqrt2}\right)x=1+0.146\,x. \tag{11}$$

## A worked example

Take an $n$-channel under a 2 nm SiO2 gate oxide, with $n=10^{12}\ \mathrm{cm^{-2}}$, $m=0.19\,m_0$ and $g_v=2$. These are rough values for the lowest subbands of a silicon (100) inversion layer at low temperature. Without polarization $g=4$, and (4) gives

$$k_F=\sqrt{\frac{8\pi\times10^{16}\ \mathrm{m^{-2}}}{4}}=0.2507\ \mathrm{nm^{-1}} .$$

Then $\hbar k_F/m=1.527\times10^5$ m/s, and since $4/(3\pi)=0.4244$,

$$v_{\rm inj}=0.4244\times1.527\times10^5\ \mathrm{m/s}=6.48\times10^6\ \mathrm{cm/s}.$$

With one spin, $g=2$, the radius is $0.3545\ \mathrm{nm^{-1}}$ and $v_{\rm inj}=9.17\times10^6$ cm/s. The current per width, $env_{\rm inj}$, rises from 104 to 147 µA/µm. The Fermi energy rises from 12.6 to 25.2 meV, so saturation at zero temperature now needs a drain bias above 25.2 mV.

The other subbands must stay empty. In a triangular well with a depletion charge of $10^{12}\ \mathrm{cm^{-2}}$, the field from that charge and half the channel charge is 0.232 MV/cm. With a normal mass of $0.92\,m_0$ the second subband lies 49 meV above the first. The lowest subband of the other valleys, whose normal mass is $0.19\,m_0$, lies 46 meV above it. The triangular well overestimates these gaps, because the channel charge screens the field away from the interface: a self-consistent Hartree potential gives about 41 and 39 meV. Both gaps still exceed 25.2 meV, so the one-subband assumption survives polarization at zero temperature.

Temperature matters more. At 4 K, $k_BT=0.345$ meV and $k_BT/E_0=0.027$; the low-temperature formula lowers the gain by 0.07 per cent, in agreement with the 1.4132 obtained from (9). At 300 K, $k_BT=25.85$ meV, so $x=0.487$ without polarization and $0.975$ with it. If the drain bias is at least about 0.2 V, so that the drain fills almost no states at the barrier top, equation (11) estimates the gain as $1.143/1.071=1.067$, and the full integrals give 1.070.

Even this last figure belongs to a one-subband model that is poor at 300 K. Keeping the chemical potential of the unpolarized one-subband gas, the lowest subband of the other valleys would hold about 0.48 of the carriers in these two sets of valleys. If the total density is restored with the same 46 meV gap, the share is 0.46, and the gain from polarization with both sets of valleys included is only about 1.02.

## Set beside a real transistor

Complete polarization is far from ordinary practice. By the Zeeman condition above, which ignores interactions and orbital motion, a field would have to reach $25.2\ \mathrm{meV}/(2\mu_B)=218$ T, far beyond static laboratory magnets. Exchange between electrons favours parallel spins and can lower this value; the reduction was not computed. Nor is orbital motion negligible at such a field: the magnetic length is 1.7 nm, comparable with the thickness of the electron layer, and in the triangular well even a field in the plane raises the mass across it by about 70 per cent. The 218 T is therefore only a rough scale. The example is therefore a comparison with an ideal one-spin source, not a device proposal; at $p=0.4$ the gain would be 6 per cent if each spin fills its own half disc, or 18 per cent if the minority states are partly filled up to a common Fermi energy, instead of 41. The density is also low: a silicon logic transistor that is switched on holds, roughly, nearer $10^{13}\ \mathrm{cm^{-2}}$. There (7) gives an unpolarized $E_F$ of 126 meV. With the depletion charge unchanged the well field is four times larger, and since triangular-well gaps scale as field to the power $2/3$, the 46 meV gap would grow to about 115 meV. The triangular well is a poor model at this density: a self-consistent Hartree potential, with all carriers placed in the lowest subband, gives only about 65 meV. Either value is below 126 meV, so the lowest subband of the other valleys is occupied even without polarization, and (6) no longer applies. Room-temperature use alone brings the gain from 1.41 to about 1.07 within the one-subband model.

Other corrections are considered here for the low-temperature example; only some of their effects on the gain were computed.

*Nonparabolicity.* Let $E(1+\alpha E)=\hbar^2k^2/2m$ with $\alpha=0.5\ \mathrm{eV^{-1}}$, a rough value. Differentiation gives a speed $(\hbar k/m)/(1+2\alpha E)$. To first order its mean over the half disc is reduced by the factor $1-\frac65\alpha E_F$, because the mean of $k^3$ divided by that of $k$ is $\frac35k_F^2$. The polarized gas, with twice the Fermi energy, loses twice as much, so the gain falls by about $1.2\times0.5\times0.0126=0.8$ per cent. The full calculation gives 1.404.

*Quantum transmission of the barrier.* For a parabolic barrier of curvature frequency $\omega$, the transmission at longitudinal energy $E_x$ is $1/(1+e^{-E_x/w})$ with $w=\hbar\omega/2\pi$. If the barrier falls by 0.1 eV over half of a 30 nm channel, $w=3.0$ meV. At fixed $E_x$ the number of transverse states is proportional to $\sqrt{E_F-E_x}$, so $J\propto g\int T(E_x)\sqrt{E_F-E_x}\,dE_x$. This weight is larger just below the barrier top than just above it. Tunnelling therefore adds more current than reflection removes, and the relative effect is greater for the smaller Fermi energy. With the Fermi energies held at 12.6 and 25.2 meV, the current gain is 1.34 instead of 1.41. This is not yet the gain at fixed density, because the transmission also changes the density at the barrier top. If that density is computed from the scattering states of the same parabolic barrier and held at $10^{12}\ \mathrm{cm^{-2}}$, the gain is 1.38.

*Scattering.* A mobility of 5000 cm²/Vs, again a rough value, corresponds to a mean free path $\hbar k_{\rm eq}\mu_e/e=58$ nm, where $\mu_e$ is the mobility. This is only about twice the channel length. Some electrons will return to the source, which puts carriers into states with $k_x<0$ and lowers both velocities. The effect on their ratio was not computed.

*Interactions.* With the mean of the oxide and silicon permittivities, 7.8, the radius $1/\sqrt{\pi n}$ of a circle that holds one electron on average, divided by the effective Bohr radius, is $r_s=2.6$, so interactions are not weak. This estimate ignores screening by the gate. In a parabolic band the current is $e/m$ times the total momentum, so interactions leave (5) intact as long as the occupation is a sharp half disc. They can alter that occupation, and the model does not say by how much.

*The oxide.* The channel and depletion charges together produce an oxide field of 0.93 MV/cm, well below a rough breakdown field of 10 MV/cm. For a barrier of 3.1 eV and an oxide mass of $0.5\,m_0$, the semiclassical tunnelling probability is about $10^{-11}$ per attempt. Neither effect limits the example.

Most of the computed values are collected in the numerical output below.

## Calculated quantities

```
input sheet density: 1.00e+12 cm^-2
input in-plane mass: 0.19 m0; valleys: 2
input normal mass: 0.92 m0
input SiO2 thickness: 2.0 nm
input channel length: 30 nm
input depletion density: 1.00e+12 cm^-2
input permittivities, oxide and channel: 3.9, 11.7
k_F unpolarized: 0.2507 nm^-1
k_F polarized: 0.3545 nm^-1
E_F unpolarized: 12.60 meV
E_F polarized (least drain bias in mV): 25.20 meV
v_inj unpolarized: 6.482e+06 cm/s = 6.482e+04 m/s
v_inj polarized: 9.167e+06 cm/s = 9.167e+04 m/s
current per width unpolarized: 103.9 uA/um
current per width polarized: 146.9 uA/um
gain from formula: 1.41421; sqrt(2): 1.41421
gain from k-lattice: 1.41415
gain from k-lattice, tilted ellipse: 1.41401
gain at polarization 0.4: formula 1.06063, lattice 1.06063
gain at 4 K: 1.4132
gain at 300 K, one subband: 1.0695
thermal energy at 300 K: 25.85 meV
upper-ladder share at 300 K, estimate: 0.48
well field: 0.232 MV/cm
gap to second subband: 49.2 meV
gap to upper valley ladder: 45.5 meV
input nonparabolicity: 0.5 eV^-1
gain with nonparabolicity: 1.4039
input barrier drop over half channel: 0.1 eV
barrier transmission width: 3.00 meV
current gain with barrier transmission: 1.3397
input mobility: 5000 cm2/Vs
mean free path: 58 nm
oxide field: 0.93 MV/cm
input rough breakdown field: 10 MV/cm
input oxide barrier: 3.1 eV; mass: 0.5 m0
oxide WKB exponent: 25.1; transmission: 1.2e-11
interaction parameter r_s: 2.60
field for full Zeeman polarization, g-factor 2: 218 T
```
